**Ultrasoft projection matrix and the Löwdin starting gauge**

For ultrasoft states with \(\langle\psi_m|S|\psi_n\rangle=\delta_{mn}\), the projection onto pseudo trial orbitals \(g_n\) is \(A_{mn}=\langle\psi_m|S|g_n\rangle\), and the Löwdin gauge is \(U=A(A^\dagger A)^{-1/2}\); \(A^0\) and \(U^0\) are the same quantities without \(S\) in the projection. The program asserts by quadrature that the \(S\) overlap equals the all-electron overlap when the partial waves represent both functions, and that the derived correction accounts for the difference when they do not represent the trial. In a six-dimensional space it asserts that \(A\) recovers expansion coefficients, that no sampled rotation of the bands comes closer to the trials in the \(S\) norm than \(U\), and that a complete band set with orthonormal trials shows no gauge change. For a two-band chain with augmentation strength \(q\), it compares the closed-form rotation angles with numerical generalized eigenvectors, and the site weights, distances and spreads with a real-space ring of 50 cells. The output for \(q=1.25\) shows a gauge rotation of 7.7° at \(k=0\), falling to zero at the zone boundary. Omitting \(S\) from the projection raises the squared distance from the trials, measured in the \(S\) norm, from 0.725 to 0.750 per cell, yet lowers the intersite spread from 2.22 to 1.14 bohr². For \(q=-0.4\) the spread rises instead, from 1.32 to 2.01 bohr².

## Check in Python

```python
"""
Result under test: for ultrasoft states psi_m with <psi_m|S|psi_n> = delta_mn,
the projection on pseudo trial orbitals g_n is A_mn = <psi_m|S|g_n>.
Omitting S (A0_mn = <psi_m|g_n>) changes the Loewdin gauge U = A (A^+ A)^(-1/2).
Two-band chain: orbitals a_R (augmented, S-norm s = 1 + q) and b_R (S-norm 1),
trials g1 = a_R, g2 = u [b_R + lam (a_R + a_{R+1})], u = 1/sqrt(1 + 2 lam^2).
Claim: U is a rotation by theta relative to the S-orthonormalized sites, with
tan(theta) = -kappa cos(ka/2), kappa = 2 lam u / (1 + u/sqrt(s));
omitting S replaces s by 1/s. Energies in hartree, lengths in bohr.
"""
import numpy as np
from scipy.linalg import eigh, expm

rng = np.random.default_rng(7)


def polar(matrix):
    left, _, right = np.linalg.svd(matrix)
    return left @ right


def rotation(angle):
    c, s = np.cos(angle), np.sin(angle)
    return np.array([[c, -s], [s, c]])


def show(label, matrix):
    rows = ["[" + ", ".join(f"{v:.4f}" for v in row) + "]" for row in matrix]
    print(label + " = [" + ", ".join(rows) + "]")


# ---- All-electron overlap by quadrature, augmentation region |x| < 1 ----
nodes, wts = np.polynomial.legendre.leggauss(60)
x = np.concatenate([nodes - 2, nodes, nodes + 2])
wx = np.concatenate([wts, wts, wts])
inside = (np.abs(x) < 1).astype(float)
bump = inside * (1 - x**2)**2
smooth = np.array([inside, inside * x**2])
true = smooth + np.array([bump * np.cos(7 * x), 0.8 * bump * np.cos(5 * x)])
weighted = smooth * (1 - x**2)
gram = (smooth * wx) @ weighted.T
proj = np.linalg.solve(gram, weighted)
assert np.allclose((proj * wx) @ smooth.T, np.eye(2), atol=1e-11)
q_aug = (true * wx) @ true.T - (smooth * wx) @ smooth.T


def overlaps(f, g):
    pf, pg = proj @ (wx * f), proj @ (wx * g)
    df, dg = pf @ (true - smooth), pg @ (true - smooth)
    rf, rg = inside * f - pf @ smooth, inside * g - pg @ smooth
    plain = np.sum(wx * f * g)
    with_s = plain + pf @ q_aug @ pg
    all_electron = np.sum(wx * (f + df) * (g + dg))
    missed = np.sum(wx * (rf * dg + df * rg))
    return plain, with_s, all_electron, missed


state = 1 - 0.1 * x**2
trial_ok = 0.5 + 0.2 * x**2
trial_bad = np.exp(-2 * x**2)
good = overlaps(state, trial_ok)
bad = overlaps(state, trial_bad)
assert abs(good[1] - good[2]) < 1e-10 and abs(good[0] - good[2]) > 1e-2
assert abs(bad[2] - bad[1] - bad[3]) < 1e-10 and abs(bad[3]) > 1e-5

# ---- General space of dimension 6, two of its bands ----
dim = 6
beta = rng.normal(size=(dim, 2)) + 1j * rng.normal(size=(dim, 2))
S6 = np.eye(dim) + beta @ np.diag([0.5, 0.3]) @ beta.conj().T
H6 = rng.normal(size=(dim, dim)) + 1j * rng.normal(size=(dim, dim))
H6 = H6 + H6.conj().T
all_bands = eigh(H6, S6)[1]
bands = all_bands[:, :2]
coef = np.array([0.6, -0.3 + 0.5j])
in_span = bands @ coef
assert np.allclose(bands.conj().T @ S6 @ in_span, coef)
assert np.linalg.norm(bands.conj().T @ in_span - coef) > 1e-2

trials = np.eye(dim)[:, :2]


def distance(orbitals, targets, metric):
    d = orbitals - targets
    return np.trace(d.conj().T @ metric @ d).real


U6 = polar(bands.conj().T @ S6 @ trials)
U6_plain = polar(bands.conj().T @ trials)
best = distance(bands @ U6, trials, S6)
shifted = np.linalg.solve(S6, trials)
best_plain = distance(bands @ U6_plain, shifted, S6)
for step in np.repeat([0.01, 0.1, 1.0], 60):
    z = rng.normal(size=(2, 2)) + 1j * rng.normal(size=(2, 2))
    turn = expm(step * (z - z.conj().T))
    assert distance(bands @ U6 @ turn, trials, S6) >= best - 1e-12
    assert distance(bands @ U6_plain @ turn, shifted, S6) >= best_plain - 1e-12
subspace_change = np.linalg.norm(U6 - U6_plain)
assert subspace_change > 1e-3
# Complete band set and plainly orthonormal complete trials: no change
G6 = np.linalg.qr(rng.normal(size=(dim, dim)))[0]
U_full = polar(all_bands.conj().T @ S6 @ G6)
assert np.allclose(U_full, polar(all_bands.conj().T @ G6), atol=1e-10)

# ---- Two-band chain ----
q, lam, a_lat = 1.25, 0.5, 6.0
e_a, e_b, hop = -0.5, -0.2, -0.1
s = 1 + q
u = 1 / np.sqrt(1 + 2 * lam**2)


def kappa_of(s_value):
    return 2 * lam * u / (1 + u / np.sqrt(s_value))


def theta_of(ka, s_value):
    return -np.arctan(kappa_of(s_value) * np.cos(ka / 2))


def solve_k(ka, hop_left, hop_right):
    off = hop_right * np.exp(0.5j * ka) + hop_left * np.exp(-0.5j * ka)
    H = np.array([[e_a, off], [np.conj(off), e_b]])
    S = np.diag([s, 1.0])
    G = np.array([[1, 2 * lam * u * np.cos(ka / 2)], [0, u]])
    energy, C = eigh(H, S)
    for m in range(2):
        big = C[np.argmax(np.abs(C[:, m])), m]
        C[:, m] *= np.conj(big) / abs(big)
    A, A0 = C.conj().T @ S @ G, C.conj().T @ G
    return energy, C, G, A, A0, polar(A), polar(A0)


for ka in np.linspace(-np.pi, np.pi, 13):
    for hops in ((hop, hop), (hop, 0.4 * hop)):
        _, C, _, _, _, U, U0 = solve_k(ka, *hops)
        th, th0 = theta_of(ka, s), theta_of(ka, 1 / s)
        site_basis = np.diag([1 / np.sqrt(s), 1.0])
        assert np.allclose(C @ U, site_basis @ rotation(th), atol=1e-10)
        assert np.allclose(C @ U0, site_basis @ rotation(th0), atol=1e-10)
        assert np.allclose(U.conj().T @ U0, rotation(th0 - th), atol=1e-10)


# ---- Same chain as a finite ring in real space, without k ----
def ring(q_value, include_s, cells=50):
    eye = np.eye(cells)
    nxt = np.roll(eye, 1, axis=0)
    zero = np.zeros((cells, cells))
    H = np.block([[e_a * eye, hop * (eye + nxt)],
                  [hop * (eye + nxt).T, e_b * eye]])
    S = np.diag(np.r_[np.full(cells, 1 + q_value), np.ones(cells)])
    G = np.block([[eye, u * lam * (eye + nxt)], [zero, u * eye]])
    C = eigh(H, S)[1]
    W = C @ polar(C.T @ (S @ G if include_s else G))
    assert np.allclose(W.T @ S @ W, np.eye(2 * cells), atol=1e-10)
    pos = np.r_[np.arange(cells), np.arange(cells) + 0.5]
    spread = 0.0
    for n in (0, cells):
        weight = np.diag(S) * W[:, n]**2
        d = (pos - pos[n] + cells / 2) % cells - cells / 2
        spread += weight @ d**2 - (weight @ d)**2
    weight_on_a = np.sum((1 + q_value) * W[:cells, cells]**2)
    return spread * a_lat**2, weight_on_a, distance(W, G, S) / cells


def spread_formula(s_value):
    kap = kappa_of(s_value)
    return a_lat**2 * kap**2 / (4 * np.sqrt(1 + kap**2))


def weight_formula(s_value):
    return 1 - 1 / np.sqrt(1 + kappa_of(s_value)**2)


ring_s, ring_0 = ring(q, True), ring(q, False)
for result, s_eff in ((ring_s, s), (ring_0, 1 / s)):
    assert abs(result[0] - spread_formula(s_eff)) < 1e-8
    assert abs(result[1] - weight_formula(s_eff)) < 1e-10
kas = 2 * np.pi * np.arange(400) / 400
h_k = 2 * lam * u * np.cos(kas / 2)
rho = np.sqrt((np.sqrt(s) + u)**2 + s * h_k**2)
delta = theta_of(kas, 1 / s) - theta_of(kas, s)
extra = np.mean(2 * rho * (1 - np.cos(delta)))
assert abs(ring_0[2] - ring_s[2] - extra) < 1e-9 and extra > 0
assert ring_0[0] < ring_s[0]
q_neg = -0.4
neg_s, neg_0 = ring(q_neg, True), ring(q_neg, False)
assert neg_0[0] > neg_s[0]
assert abs(neg_s[0] - spread_formula(1 + q_neg)) < 1e-8
assert abs(neg_0[0] - spread_formula(1 / (1 + q_neg))) < 1e-8

# ---- Printed numbers ----
print("Quadrature example, trial represented by the partial waves:")
print(f"  plain overlap = {good[0]:.6f} (model units)")
print(f"  overlap with S = {good[1]:.6f} (model units)")
print(f"  all-electron overlap = {good[2]:.6f} (model units)")
print("Quadrature example, Gaussian trial not fully represented:")
print(f"  plain overlap = {bad[0]:.6f} (model units)")
print(f"  overlap with S = {bad[1]:.6f} (model units)")
print(f"  all-electron overlap = {bad[2]:.6f} (model units)")
print(f"  missed-part correction = {bad[3]:.6f} (model units)")
print("Two bands in a 6-dimensional space, orthonormal trials:")
print(f"  Frobenius norm of U - U0 = {subspace_change:.4f} (no unit)")
print("Two-band chain, inputs:")
print(f"  q = {q}, s = {s}, lambda = {lam}, u = {u:.6f} (no unit)")
print(f"  period a = {a_lat} bohr")
print(f"  site energies {e_a}, {e_b}; hopping {hop} hartree")
print(f"  kappa with S = {kappa_of(s):.6f} (no unit)")
print(f"  kappa without S = {kappa_of(1 / s):.6f} (no unit)")
energy, C, G, A, A0, U, U0 = solve_k(np.pi / 2, hop, hop)
assert max(np.abs(np.imag(m)).max() for m in (C, A, A0, U, U0)) < 1e-12
print("At ka = pi/2 (matrices by rows, no unit):")
print(f"  band energies = {energy[0]:.6f}, {energy[1]:.6f} hartree")
show("  band vectors C (columns = bands)", C.real)
show("  trial matrix G", G)
show("  A with S", A.real)
show("  A0 without S", A0.real)
show("  U with S", U.real)
show("  U0 without S", U0.real)
show("  U^+ U0", (U.conj().T @ U0).real)
print("Angles in degrees: theta with S, theta0 without S, delta:")
for name, ka in (("0", 0), ("pi/2", np.pi / 2), ("pi", np.pi)):
    t1, t0 = np.degrees([theta_of(ka, s), theta_of(ka, 1 / s)])
    print(f"  ka = {name}: {t1:.4f}, {t0:.4f}, {t0 - t1:.4f}")
print("Ring of 50 cells, with S / without S:")
print(f"  A-site weight of w2 = {ring_s[1]:.6f} / {ring_0[1]:.6f} (no unit)")
print(f"  squared S-distance per cell = {ring_s[2]:.6f} / {ring_0[2]:.6f}")
print(f"  extra distance from k formula = {extra:.6f} (no unit)")
print(f"  intersite spread = {ring_s[0]:.6f} / {ring_0[0]:.6f} bohr^2")
print(f"  same for q = {q_neg}: {neg_s[0]:.6f} / {neg_0[0]:.6f} bohr^2")
print("all assertions hold")
```

Printed output:

```
Quadrature example, trial represented by the partial waves:
  plain overlap = 3.756000 (model units)
  overlap with S = 3.957818 (model units)
  all-electron overlap = 3.957818 (model units)
Quadrature example, Gaussian trial not fully represented:
  plain overlap = 1.221981 (model units)
  overlap with S = 1.180331 (model units)
  all-electron overlap = 1.208119 (model units)
  missed-part correction = 0.027788 (model units)
Two bands in a 6-dimensional space, orthonormal trials:
  Frobenius norm of U - U0 = 0.1591 (no unit)
Two-band chain, inputs:
  q = 1.25, s = 2.25, lambda = 0.5, u = 0.816497 (no unit)
  period a = 6.0 bohr
  site energies -0.5, -0.2; hopping -0.1 hartree
  kappa with S = 0.528706 (no unit)
  kappa without S = 0.367007 (no unit)
At ka = pi/2 (matrices by rows, no unit):
  band energies = -0.306044, -0.116178 hartree
  band vectors C (columns = bands) = [[0.4982, -0.4430], [0.6644, 0.7473]]
  trial matrix G = [[1.0000, 0.5774], [0.0000, 0.8165]]
  A with S = [[1.1210, 1.1897], [-0.9967, 0.0348]]
  A0 without S = [[0.4982, 0.8302], [-0.4430, 0.3545]]
  U with S = [[0.4673, 0.8841], [-0.8841, 0.4673]]
  U0 without S = [[0.5565, 0.8309], [-0.8309, 0.5565]]
  U^+ U0 = [[0.9946, -0.1037], [0.1037, 0.9946]]
Angles in degrees: theta with S, theta0 without S, delta:
  ka = 0: -27.8657, -20.1535, 7.7122
  ka = pi/2: -20.4983, -14.5481, 5.9502
  ka = pi: -0.0000, -0.0000, 0.0000
Ring of 50 cells, with S / without S:
  A-site weight of w2 = 0.115954 / 0.061227 (no unit)
  squared S-distance per cell = 0.725159 / 0.750338
  extra distance from k formula = 0.025179 (no unit)
  intersite spread = 2.224054 / 1.138024 bohr^2
  same for q = -0.4: 1.321467 / 2.013654 bohr^2
all assertions hold
```
